Confinement scaling of the thermoelectric power factor: one subband in D dimensions

1. Premises and conventions

D = 3 is the bulk, D = 2 a film of thickness a, D = 1 a wire of square cross-section a × a. The field and the temperature gradient lie along x, a direction of free motion.

P1. One subband carries the current. Its energy is E = E_s + ħ²k²/(2m), with k in the D free directions and the same isotropic mass m for every D. The edge E_s includes the confinement energy and the electrostatic energy. Spin gives a factor 2, and there is one valley.
P2. The electrons obey the linearised Boltzmann equation with a relaxation time τ that depends neither on energy nor on D. The mobility μ = eτ/m is then the same for every D.
P3. The lattice thermal conductivity κ_L is the same for every D.
P4. Densities and conductivities refer to the volume of the film or wire itself. No barrier volume is counted.

Notation: e > 0 is the elementary charge, so an electron carries −e. T is the temperature and ζ the electrochemical potential, as an energy per electron. The reduced level is η = (ζ − E_s)/(k_B T). The thermal wavelength is

Λ = h/(2π m k_B T)^(1/2).

The Fermi integrals are normalised, for j > −1:

F_j(η) = [1/Γ(j+1)] ∫₀^∞ x^j f(x) dx, f(x) = 1/(e^(x−η) + 1).

The weight w(x) = −df/dx is positive and even about x = η.

2. Currents from the Boltzmann equation

Let f₀ be the local equilibrium occupation, a function of (E − ζ)/(k_B T). A prime on ζ or T means d/dx along the sample. At fixed total energy E,

∂f₀/∂x = (−∂f₀/∂E) [ζ′ + (E − ζ)T′/T].

An electron moves at constant total energy between collisions. In the steady state v_x ∂f₀/∂x = −δf/τ, hence

δf = −τ v_x (−∂f₀/∂E) [ζ′ + (E − ζ)T′/T].

Define the transport moments per volume, for n = 0, 1, 2:

K_n = (2/a^(3−D)) ∫ d^Dk/(2π)^D τ v_x² (−∂f₀/∂E) (E − ζ)^n.

Each electron carries the charge −e and the heat E − ζ. Summing over states gives

J = e K₀ ζ′ + e K₁ T′/T,
J_Q = −K₁ ζ′ − K₂ T′/T.

The driving field is ζ′/e. Conductivity σ and Seebeck coefficient S are defined by J = σ(ζ′/e − S T′). Comparison of coefficients gives

σ = e² K₀, S = −K₁/(e T K₀).

The electronic thermal conductivity is defined at J = 0 by J_Q = −κ_e T′. There ζ′ = −K₁T′/(T K₀), and so

κ_e = (K₂ − K₁²/K₀)/T.

3. From k-space to Fermi integrals

Put x = (E − E_s)/(k_B T), where x from here on is the reduced energy. Since Λ² = 2πħ²/(m k_B T), the dispersion reads x = Λ²k²/(4π), or k = (4πx)^(1/2)/Λ.

The unit sphere in D dimensions has the surface 2π^(D/2)/Γ(D/2), which for D = 1 is the two points k = ±1. Further,

k^(D−1) dk = ½ (4π/Λ²)^(D/2) x^(D/2−1) dx.

The powers of π and 2 cancel against (2π)^D. For any function of energy,

∫ d^Dk/(2π)^D → [1/(Λ^D Γ(D/2))] ∫₀^∞ x^(D/2−1) dx.

With f as integrand and the factor 2/a^(3−D), the density per volume is

n_D = [2/(a^(3−D) Λ^D)] F_{D/2−1}(η). (1)

For the moments, isotropy replaces v_x² by v²/D = 2k_B T x/(D m). Also −∂f₀/∂E = w(x)/(k_B T) and E − ζ = k_B T (x − η). With (D/2)Γ(D/2) = Γ(D/2+1) this gives

K_n = [2τ/(m a^(3−D) Λ^D)] (k_B T)^n I_n,
I_n = [1/Γ(D/2+1)] ∫₀^∞ x^(D/2) (x − η)^n w(x) dx. (2)

Integration by parts for p > 0 has no boundary terms, because x^p f vanishes at both ends:

∫₀^∞ x^p w dx = p ∫₀^∞ x^(p−1) f dx = Γ(p+1) F_{p−1}(η).

Taking p = D/2, D/2+1 and D/2+2, and dividing by Γ(D/2+1), defines

M₀ = F_{D/2−1},
M₁ = (D/2+1) F_{D/2},
M₂ = (D/2+2)(D/2+1) F_{D/2+1}.

Expanding (x − η)^n in (2) gives

I₀ = M₀, I₁ = M₁ − ηM₀, I₂ − I₁²/I₀ = M₂ − M₁²/M₀.

4. The Seebeck coefficient

The conductivity becomes σ = e²(τ/m) n_D = e μ n_D. The Seebeck coefficient is

S = −(k_B/e) s_D(η), s_D = (D/2+1) F_{D/2}(η)/F_{D/2−1}(η) − η. (3)

Written out:

D = 1: s₁ = (3/2) F_{1/2}/F_{−1/2} − η
D = 2: s₂ = 2 F₁/F₀ − η
D = 3: s₃ = (5/2) F_{3/2}/F_{1/2} − η

Each dimension removed lowers the order of both integrals by one half. The length a has cancelled: at fixed η, thinning the film leaves S unchanged.

Sign. s_D = I₁/I₀ is positive. For η ≤ 0 the integrand of I₁ is positive at every x > 0. For η > 0, pair the points η + u and η − u, which have equal w. For 0 < u < η their sum contains [(η+u)^(D/2) − (η−u)^(D/2)] u > 0. For u > η the upper point alone contributes, with a positive term. Hence S < 0 for electrons at every η.

Dependence on D at fixed η. s_D + η is the mean of x under the weight x^(D/2) w(x). Its derivative with respect to D/2 is the covariance of x and ln x under this weight. Both functions increase with x, so the covariance is positive. At equal η the magnitude of S is therefore smaller in the film than in the bulk, and smaller still in the wire. Any gain in power factor at equal η comes from the density (1).

5. Power factor

Combining σ = e μ n_D with (1) and (3),

S²σ = [2k_B² μ/(e Λ³)] (Λ/a)^(3−D) p_D(η), p_D = F_{D/2−1}(η) s_D(η)². (4)

The bracket is common to all D. At fixed η the length a enters only through (Λ/a)^(3−D), while p_D depends on η and D.

Behaviour at the ends. For η → −∞, f → e^(η−x), every F_j → e^η, and s_D → D/2 + 1 − η. Hence p_D → e^η (D/2 + 1 − η)² → 0.

For η → +∞, expand x^(D/2) about η inside I₀ and I₁. With ∫ u² w du = π²/3 over u = x − η, the leading terms are

M₀ → η^(D/2)/Γ(D/2+1), s_D → Dπ²/(6η).

Hence p_D varies as η^(D/2−2), which tends to zero for D = 1, 2, 3. Since p_D is positive and continuous, it has a maximum at finite η.

Condition for the maximum. Let r = d ln F_{D/2−1}/dη. Because dF_{D/2}/dη = F_{D/2−1}, one has dM₁/dη = (D/2+1)M₀, and

ds_D/dη = D/2 + 1 − r M₁/M₀ − 1 = D/2 − r(s_D + η).

Then

d ln p_D/dη = r + (2/s_D) ds_D/dη = [D − r(s_D + 2η)]/s_D.

The optimum satisfies

r (s_D + 2η) = D. (5)

The doping range considered is −6 ≤ η ≤ 12. Let η*_D be the position of the largest p_D in that range, p*_D its value, and c_D = p*_D/p*₃. Numerical maximisation gives

D = 1: η* = −0.366, p* = 2.22, c₁ = 0.274
D = 2: η* = 0.668, p* = 4.06, c₂ = 0.501
D = 3: η* = 2.47, p* = 8.10, c₃ = 1

Each system is now doped to its own optimum. Dividing (4) for D by (4) for the bulk gives the scaling law

(S²σ)*_D/(S²σ)*₃ = c_D (Λ/a)^(3−D). (6)

The coefficients c₁ and c₂ are below 1, so a < Λ does not by itself give a gain. By (6) the film exceeds the bulk when a < c₂Λ = 0.501 Λ, and the wire when a < c₁^(1/2) Λ = 0.523 Λ.

6. The parameter B and the figure of merit

From section 2 and (2), with τ/m = μ/e,

κ_e = [2k_B² T μ/(e a^(3−D) Λ^D)] q_D(η), q_D = M₂ − M₁²/M₀.

Define the dimensionless parameter

B_D = 2k_B² T μ/(e κ_L a^(3−D) Λ^D). (7)

Then κ_e = κ_L B_D q_D, and (4) gives S²σT = κ_L B_D p_D. The figure of merit ZT = S²σT/(κ_L + κ_e) becomes

ZT = B_D p_D/(1 + B_D q_D). (8)

The ratio q_D/M₀ is the variance of x under the weight x^(D/2) w, so q_D > 0. At fixed D and η,

∂(ZT)/∂B = p_D/(1 + B q_D)² > 0.

A larger B thus raises ZT at every η, and with it the maximum over η. Under P1 to P4, definition (7) gives

B_D/B₃ = (Λ/a)^(3−D). (9)

The ratio (9) carries no numerical coefficient. The power-factor ratio (6) carries c_D, because p_D changes with D.

7. When one subband suffices

Add the premise of hard walls a distance a apart, with the same mass m across the film. The wave functions sin(jπz/a) vanish at both walls and have the energies h²j²/(8ma²), j = 1, 2, … Since h² = 2π m k_B T Λ², the distance from the first to the second subband is

Δ = (E₂ − E₁)/(k_B T) = (3π/4)(Λ/a)². (10)

In the film the second subband holds F₀(η − Δ)/F₀(η) times the electrons of the first. From f(x) < e^(η−x) follows F₀(η − Δ) < e^(η−Δ), so the ratio is below e^(η−Δ)/F₀(η).

A film that gains over the bulk has Λ/a > 1/c₂, and therefore Δ > 3π/(4c₂²) = 9.37. At the optimum η*₂ the second subband then holds less than 1.53 × 10⁻⁴ of the population of the first. Within the hard-wall model, the condition for a gain thus also keeps the second subband nearly empty.

8. Illustration: a Nb-doped SrTiO₃ channel one unit cell thick

Data. The thickness is one cubic lattice constant, a = 3.905 Å (room temperature, compiled value, Zhang 2017). The temperature is 300 K. The remaining parameters are assumed, and are the same for film and bulk: m = 6 electron masses, μ = 10 cm²/(V s), κ_L = 5 W/(m K). Premises P1 to P4 and the hard walls are taken over, so the results are those of this model.

Lengths:
Λ = 1.76 nm, Λ/a = 4.50.

Subbands: (10) gives Δ = 47.7. At η*₂ the second subband holds less than 3.49 × 10⁻²¹ of the population of the first.

Doping: the sheet density at the film optimum is
n₂a = 2F₀(η*₂)/Λ² = 7.01 × 10¹³ cm⁻².
The cubic perovskite cell has one Ti site. Assume that each Nb atom replaces one Ti and gives one electron to the subband. The optimum then requires Nb on 10.7 % of the Ti sites.

Film at its optimum:
S = −1.67 × 10⁻⁴ V/K,
σ = 2.88 × 10⁵ S/m,
S²σ = 0.00802 W/(m K²).

Bulk at its own optimum:
S²σ = 0.00355 W/(m K²).

Parameter B from (7):
film B₂ = 0.118, bulk B₃ = 0.0263.

Figure of merit from (8), each at the η* of its power factor:
film ZT = 0.373, bulk ZT = 0.169.

Result: confinement to one unit cell raises B by the factor Λ/a = 4.50 and the optimal power factor by the factor c₂Λ/a = 2.26.